# Linear growth of inverse electron temperature in cooling graphene: test program

```python
"""Cooling of degenerate graphene electrons.

Result under test: heat capacity alpha*T and loss power A*T^3 per area give
    1/T = 1/T0 + A*t/alpha      (cold lattice).
Also tested: alpha from the Dirac band, the loss A*(T^3 - TL^3) at lattice
temperature TL, the cooling curve for TL > 0, and the leading corrections.
Symbols: T electron temperature, T0 its initial value, EF Fermi energy from
the Dirac point, v band velocity, nu density of states per area and energy.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, zeta

# Round model parameters
EF_eV, v, A, T0 = 0.4, 1.0e6, 0.5, 400.0
T_cool, T_warm, T_target = 10.0, 100.0, 200.0
EF = EF_eV * charge
kF = EF / (hbar * v)
density = kF**2 / np.pi
nu = 2 * EF / (np.pi * hbar**2 * v**2)
alpha = np.pi**2 * kB**2 * nu / 3
slope = A / alpha * 1e-12              # 1/(K ps)
tau = 1 / (slope * T0)                 # ps

# Density of states: count plane waves in a periodic square
side = 3e-6
m = np.arange(-330, 331)
energy_grid = hbar * v * 2 * np.pi / side * np.hypot(m[:, None], m[None, :])
count = 4 * np.sum(energy_grid < EF) / side**2
window = (energy_grid > 0.95 * EF) & (energy_grid < 1.05 * EF)
nu_count = 4 * np.sum(window) / side**2 / (0.1 * EF)
assert abs(count / density - 1) < 0.01
assert abs(nu_count / nu - 1) < 0.01   # finite square leaves counting noise

# Heat capacity from Fermi integrals at fixed density (energies in EF)
nodes, weights = np.polynomial.legendre.leggauss(400)


def energy_at_fixed_density(theta):
    """Electron plus hole energy, in units nu*EF^2, and chemical potential."""
    top = 1 + 45 * theta
    x, w = 0.5 * top * (nodes + 1), 0.5 * top * weights

    def excess(mu):
        net = expit((mu - x) / theta) - expit(-(mu + x) / theta)
        return np.sum(w * x * net) - 0.5
    mu = brentq(excess, 0.3, 1.2, xtol=1e-14, rtol=1e-14)
    total = expit((mu - x) / theta) + expit(-(mu + x) / theta)
    return np.sum(w * x**2 * total), mu


def capacity_ratio(T):
    """Full heat capacity divided by alpha*T."""
    theta = kB * T / EF
    h = 0.01 * theta
    up = energy_at_fixed_density(theta + h)[0]
    down = energy_at_fixed_density(theta - h)[0]
    capacity = (up - down) / (2 * h) * nu * EF * kB
    return capacity / (alpha * T)


kappa = np.pi**2 / 2 * (kB / EF)**2
ratio_target, ratio_start = capacity_ratio(T_target), capacity_ratio(T0)
# The next order of the expansion is about one percent of the deficit at T0
# and about a quarter of a percent at T_target
assert abs((1 - ratio_target) / (kappa * T_target**2) - 1) < 0.01
assert abs((1 - ratio_start) / (kappa * T0**2) - 1) < 0.02
theta0 = kB * T0 / EF
mu0 = energy_at_fixed_density(theta0)[1]
# Terms of order exp(-EF/kT) are left out of the expansion
assert abs(mu0**2 - (1 - np.pi**2 * theta0**2 / 3)) < 1e-4

# Loss law: electron transitions and lattice occupation, constant weight S=1
# Energies are expressed in kelvin.
gn, gw = np.polynomial.legendre.leggauss(100)
phonon = 20 * T0 * (gn + 1)
phonon_weight = 20 * T0 * gw
loss = 0.0
for w, dw in zip(phonon, phonon_weight):
    eps = np.linspace(-40 * T0, w + 40 * T0, 6001)
    de = eps[1] - eps[0]
    f_high, f_low = expit(-eps / T0), expit(-(eps - w) / T0)
    empty_high, empty_low = expit(eps / T0), expit((eps - w) / T0)
    emission = np.sum(f_high * empty_low) * de
    absorption = np.sum(f_low * empty_high) * de
    lattice = 1 / np.expm1(w / T_warm)
    loss += dw * w * ((lattice + 1) * emission - lattice * absorption)
loss_coefficient = loss / (T0**3 - T_warm**3)
assert abs(loss_coefficient / (2 * zeta(3)) - 1) < 1e-5


# Cooling curves from the energy balance, with energy alpha*T^2/2
def integrate_cooling(TL, times):
    def balance(t, U):
        T = np.sqrt(2 * U / alpha)
        return -A * (T**3 - TL**3) * 1e-12
    result = solve_ivp(balance, (0, times[-1]), [alpha * T0**2 / 2],
                       t_eval=times, method="DOP853", rtol=1e-12, atol=1e-20)
    assert result.success
    return np.sqrt(2 * result.y[0] / alpha)


def F(x):
    return (np.pi / (2 * np.sqrt(3)) - np.log(x - 1) / 3
            + np.log(x * x + x + 1) / 6
            - np.arctan((2 * x + 1) / np.sqrt(3)) / np.sqrt(3))


def implicit_temperature(TL, t):
    start = T0 / TL
    return TL * brentq(lambda x: F(x) - F(start) - slope * TL * t,
                       1 + 1e-12, 1.001 * start, xtol=1e-13)


times = np.array([0.0, 5.0, 10.0, 20.0, 50.0, 100.0])
cold = integrate_cooling(0.0, times)
line = 1 / T0 + slope * times
assert np.max(np.abs(cold * line - 1)) < 1e-8
cool = integrate_cooling(T_cool, times)
warm = integrate_cooling(T_warm, times)
for TL, curve in ((T_cool, cool), (T_warm, warm)):
    formula = np.array([implicit_temperature(TL, t) for t in times])
    assert np.max(np.abs(curve / formula - 1)) < 1e-7
at_tau = integrate_cooling(0.0, np.array([0.0, tau]))[-1]
assert abs(at_tau / T0 - 0.5) < 1e-8

# Final exponential approach to a warm lattice
late_times = np.array([0.0, 150.0, 200.0])
late = integrate_cooling(T_warm, late_times) - T_warm
late_rate = np.log(late[1] / late[2]) / 50.0
assert abs(late_rate / (3 * slope * T_warm) - 1) < 1e-3

# Time to reach the target temperature, and its two corrections
time_cold = (1 / T_target - 1 / T0) / slope
time_warm = quad(lambda T: T / (T**3 - T_warm**3), T_target, T0,
                 epsabs=0, epsrel=1e-11)[0] / slope
delay = time_warm - time_cold
x1, x0 = T_target / T_warm, T0 / T_warm
delay_first = (x1**-4 - x0**-4) / (4 * slope * T_warm)
delay_second = (x1**-7 - x0**-7) / (7 * slope * T_warm)
# The omitted next term is below one percent of the delay
assert abs((delay_first + delay_second) / delay - 1) < 0.01

qn, qw = np.polynomial.legendre.leggauss(10)
T_nodes = T_target + 0.5 * (T0 - T_target) * (qn + 1)
integrand = np.array([capacity_ratio(T) / T**2 for T in T_nodes])
time_capacity = 0.5 * (T0 - T_target) * np.sum(qw * integrand) / slope
advance = time_cold - time_capacity
advance_formula = kappa * (T0 - T_target) / slope
assert abs(advance / advance_formula - 1) < 0.02

print(f"Fermi energy EF = {EF_eV:.2f} eV")
print(f"band velocity v = {v:.2e} m/s")
print(f"loss coefficient A = {A:.2f} W m^-2 K^-3")
print(f"initial temperature T0 = {T0:.1f} K")
print(f"carrier density n = {density:.4e} m^-2")
print(f"density of states nu = {nu:.4e} J^-1 m^-2")
print(f"grid count / formula: density {count/density:.5f}, nu {nu_count/nu:.5f}")
print(f"alpha = {alpha:.4e} J m^-2 K^-2")
print(f"initial thermal energy alpha*T0^2/2 = {alpha*T0**2/2:.4e} J m^-2")
print(f"initial loss power A*T0^3 = {A*T0**3:.4e} W m^-2")
print(f"slope A/alpha = {slope:.5e} K^-1 ps^-1")
print(f"time tau = alpha/(A*T0) = {tau:.4f} ps")
print(f"numerical T(tau)/T0 = {at_tau/T0:.8f}")
print(f"kB*T0/EF = {theta0:.5f}")
print(f"chemical potential / EF at T0 = {mu0:.6f}")
print(f"full C/(alpha*T) at {T0:.0f} K = {ratio_start:.6f}")
print(f"leading correction gives {1-kappa*T0**2:.6f}")
print(f"full C/(alpha*T) at {T_target:.0f} K = {ratio_target:.6f}")
print(f"leading correction gives {1-kappa*T_target**2:.6f}")
print(f"loss integral / (T0^3-TL^3) = {loss_coefficient:.7f}")
print(f"2*zeta(3) = {2*zeta(3):.7f}")
print("Cooling: t in ps; 1/T of the line in 1/K; temperatures in K")
print("t, line 1/T, T(TL=0), T(TL=10 K), T(TL=100 K), exponential")
for i, t in enumerate(times):
    print(f"{t:.0f}, {line[i]:.6f}, {cold[i]:.3f}, {cool[i]:.3f}, "
          f"{warm[i]:.3f}, {T0*np.exp(-t/tau):.3f}")
print(f"time to {T_target:.0f} K, cold lattice = {time_cold:.4f} ps")
print(f"time to {T_target:.0f} K, 100 K lattice = {time_warm:.4f} ps")
print(f"delay by 100 K lattice = {delay:.4f} ps")
print(f"delay, first term = {delay_first:.4f} ps")
print(f"delay, first two terms = {delay_first+delay_second:.4f} ps")
print(f"time with full heat capacity, cold lattice = {time_capacity:.4f} ps")
print(f"advance by full heat capacity = {advance:.4f} ps")
print(f"advance, leading formula = {advance_formula:.4f} ps")
print(f"late decay rate, 100 K lattice = {late_rate:.6f} ps^-1")
print(f"formula 3*A*TL/alpha = {3*slope*T_warm:.6f} ps^-1")
print("tests ok")
```

Running it gives:

```
Fermi energy EF = 0.40 eV
band velocity v = 1.00e+06 m/s
loss coefficient A = 0.50 W m^-2 K^-3
initial temperature T0 = 400.0 K
carrier density n = 1.1755e+17 m^-2
density of states nu = 3.6686e+36 J^-1 m^-2
grid count / formula: density 1.00007, nu 1.00039
alpha = 2.3006e-09 J m^-2 K^-2
initial thermal energy alpha*T0^2/2 = 1.8405e-04 J m^-2
initial loss power A*T0^3 = 3.2000e+07 W m^-2
slope A/alpha = 2.17334e-04 K^-1 ps^-1
time tau = alpha/(A*T0) = 11.5031 ps
numerical T(tau)/T0 = 0.50000000
kB*T0/EF = 0.08617
chemical potential / EF at T0 = 0.987710
full C/(alpha*T) at 400 K = 0.963077
leading correction gives 0.963355
full C/(alpha*T) at 200 K = 0.990814
leading correction gives 0.990839
loss integral / (T0^3-TL^3) = 2.4041138
2*zeta(3) = 2.4041138
Cooling: t in ps; 1/T of the line in 1/K; temperatures in K
t, line 1/T, T(TL=0), T(TL=10 K), T(TL=100 K), exponential
0, 0.002500, 400.000, 400.000, 400.000, 400.000
5, 0.003587, 278.810, 278.813, 281.254, 258.992
10, 0.004673, 213.980, 213.985, 218.915, 167.692
20, 0.006847, 146.056, 146.068, 156.980, 70.302
50, 0.013367, 74.813, 74.858, 107.763, 5.180
100, 0.024233, 41.265, 41.412, 100.298, 0.067
time to 200 K, cold lattice = 11.5031 ps
time to 200 K, 100 K lattice = 12.2330 ps
delay by 100 K lattice = 0.7299 ps
delay, first term = 0.6740 ps
delay, first two terms = 0.7250 ps
time with full heat capacity, cold lattice = 11.2911 ps
advance by full heat capacity = 0.2119 ps
advance, leading formula = 0.2108 ps
late decay rate, 100 K lattice = 0.065200 ps^-1
formula 3*A*TL/alpha = 0.065200 ps^-1
tests ok
```
